\section*{Question}

A liquid film on a spinning wafer flows outward over shallow topography.
\begin{enumerate}
\item[(a)] Derive the quasi-steady equation for the film thickness and identify the capillary-centrifugal length.
\item[(b)] Find how a disturbance decays downstream and upstream of a feature.
\item[(c)] Show which feature widths the free surface planarises.
\item[(d)] Derive the levelling time after the spin stops, and evaluate it for a model film over periodic relief.
\end{enumerate}

\section*{Solution}

\subsection*{(a) Film equation}

\textbf{Coordinates.} Let $x$ point radially outward along the wafer, with its origin at a feature located at radius $r$, and let $z$ point away from the wafer. The substrate is at $z=s(x)$ and the free surface at $z=s(x)+h(x)$, so $h$ is the local film thickness. The features are long in the direction perpendicular to $x$ and $z$, and nothing varies in that direction. Far from the feature $s=0$ and $h=h_0$. Define the surface displacement
\begin{equation}
\zeta(x)=h(x)+s(x)-h_0 .
\end{equation}

\textbf{Premises.}
\begin{itemize}
\item The liquid is Newtonian, with constant density $\rho$, viscosity $\mu$ and surface tension $\gamma$. Evaporation is omitted.
\item Slopes are small and the film is thin compared with lateral lengths, so the lubrication equations apply. Inertia, the Coriolis force and gravity are omitted.
\item The region considered has a length $L\ll r$. The centrifugal force per volume is then the constant $f=\rho\omega^2 r$, where $\omega$ is the angular speed.
\item The flow near the feature has settled to a quasi-steady state, in which the flux $Q$ per unit width does not depend on $x$.
\end{itemize}

\textbf{Pressure.} In the lubrication equations the pressure does not vary across the film. It equals the ambient pressure $p_a$ plus the capillary pressure, which for small slopes is
\begin{equation}
p=p_a-\gamma\,\zeta'' .
\end{equation}
The sign is such that a crest, where $\zeta''<0$, has a raised pressure.

\textbf{Velocity and flux.} The momentum balance along $x$ is
\begin{equation}
\mu\,\frac{\partial^2 u}{\partial z^2}=p'-f=-K,\qquad K=f+\gamma\,\zeta''' .
\end{equation}
Put $y=z-s$. With no slip at $y=0$ and no shear stress at $y=h$, two integrations give
\begin{equation}
u=\frac{K}{\mu}\left(hy-\frac{y^2}{2}\right),\qquad
Q=\int_0^h u\,dy=\frac{h^3}{3\mu}\left(f+\gamma\,\zeta'''\right).
\label{flux}
\end{equation}

\textbf{Steady balance.} Far from the feature $h=h_0$ and $\zeta'''=0$, hence $Q=fh_0^3/(3\mu)$. Equating this to \eqref{flux} gives
\begin{equation}
\gamma\,(h+s)'''=f\left(\frac{h_0^3}{h^3}-1\right).
\label{dim}
\end{equation}
Let $w$ be the feature width and set $x=wX$, $h=h_0H$, $s=h_0S$. The left side becomes $(\gamma h_0/w^3)\,d^3(H+S)/dX^3$, so
\begin{equation}
\frac{d^3(H+S)}{dX^3}=\Omega^2\,\frac{1-H^3}{H^3},\qquad
\Omega^2=\frac{\rho\omega^2 r\,w^3}{\gamma h_0}.
\label{scaled}
\end{equation}
The parameter is a ratio of lengths:
\begin{equation}
\Omega^2=\left(\frac{w}{l}\right)^3,\qquad
l=\left(\frac{\gamma h_0}{\rho\omega^2 r}\right)^{1/3}.
\label{length}
\end{equation}
This $l$ is the capillary-centrifugal levelling length.

\subsection*{(b) Decay away from a feature}

Beyond the feature $s=0$ and $\zeta=h-h_0$. Where $|\zeta|\ll h_0$, the expansion $(1+\zeta/h_0)^{-3}-1=-3\zeta/h_0$ to first order turns \eqref{dim} into
\begin{equation}
\zeta'''=-a^3\zeta,\qquad a=\frac{3^{1/3}}{l}.
\label{hom}
\end{equation}
A trial solution $e^{\kappa x}$ requires $\kappa^3=-a^3$, with the three roots
\begin{equation}
\kappa=-a,\qquad \kappa=a\,e^{\pm i\pi/3}=a\left(\frac12\pm\frac{i\sqrt3}{2}\right).
\end{equation}

\emph{Downstream} ($x\to+\infty$) the two complex roots give growing solutions and are excluded by the condition $\zeta\to0$. What remains is
\begin{equation}
\zeta\propto \exp\left(-3^{1/3}x/l\right).
\end{equation}

\emph{Upstream} ($x\to-\infty$) the real root gives a growing solution and is excluded. What remains is a damped oscillation with a phase $\varphi$ set by the feature:
\begin{equation}
\zeta\propto e^{ax/2}\cos\left(\frac{\sqrt3}{2}\,ax+\varphi\right).
\end{equation}
Its envelope falls by a factor $e$ over the distance $2/a$, which is twice the downstream decay length $1/a$.

\subsection*{(c) Which features are planarised}

\textbf{Forced equation.} Let the topography be shallow, $|s|\ll h_0$, so that $\zeta$ is small too. The thickness change is now $h-h_0=\zeta-s$, and the expansion used in (b) gives
\begin{equation}
\zeta'''+a^3\zeta=a^3 s .
\label{forced}
\end{equation}
Every root $\kappa$ has a non-zero real part, so no non-zero homogeneous solution stays bounded on the whole line. The bounded solution of \eqref{forced} is therefore unique.

\textbf{Response to a point source.} Let $G$ be the bounded solution of $G'''+a^3G=a^3\delta(x)$. By (b) it has the form
\begin{equation}
G=\begin{cases}A\,e^{-ax}, & x>0,\\[2pt]
e^{ax/2}\left[B\cos\left(\tfrac{\sqrt3}{2}ax\right)+C\sin\left(\tfrac{\sqrt3}{2}ax\right)\right], & x<0.\end{cases}
\end{equation}
At $x=0$, $G$ and $G'$ are continuous and $G''$ jumps by $a^3$:
\begin{itemize}
\item continuity of $G$ gives $B=A$;
\item continuity of $G'$ gives $-A=\tfrac12B+\tfrac{\sqrt3}{2}C$, hence $C=-\sqrt3A$;
\item on the left $G''(0^-)=a^2\left(-\tfrac12B+\tfrac{\sqrt3}{2}C\right)=-2a^2A$, and on the right $G''(0^+)=a^2A$, so $3a^2A=a^3$ and $A=a/3$.
\end{itemize}
Combining the cosine and the sine,
\begin{equation}
G=\begin{cases}\dfrac a3\,e^{-ax}, & x>0,\\[8pt]
\dfrac{2a}{3}\,e^{ax/2}\cos\left(\dfrac{\sqrt3}{2}ax+\dfrac{\pi}{3}\right), & x<0.\end{cases}
\label{green}
\end{equation}
By linearity the surface is
\begin{equation}
\zeta(x)=\int_{-\infty}^{\infty}G(x-x')\,s(x')\,dx' .
\label{conv}
\end{equation}
A constant $s$ gives $\zeta=s$ in \eqref{forced}, so $\int G\,dx=1$.

\textbf{Largest value of $|G|$.} For $x<0$ put $v=-ax$. Then $G=(2a/3)e^{-v/2}\cos\theta$ with $\theta=\sqrt3v/2-\pi/3$, and
\begin{equation}
\frac{dG}{dv}=-\frac{2a}{3}\,e^{-v/2}\cos\left(\theta-\frac{\pi}{3}\right).
\end{equation}
The first zero is at $\theta=-\pi/6$, that is $v=\pi/(3\sqrt3)$, where
\begin{equation}
G_{\max}=\frac{a}{\sqrt3}\,e^{-\pi/(6\sqrt3)} .
\end{equation}
Successive extrema are separated by $\Delta v=2\pi/\sqrt3$ and shrink in magnitude by $e^{-\pi/\sqrt3}$. For $x\geq0$, $G$ does not exceed $G(0)=a/3$, which is below $G_{\max}$. Hence $|G|\le G_{\max}$ everywhere.

\textbf{Narrow trench.} Let a trench have width $w$ and depth $d$, so that $-d\le s\le0$ inside it and $s=0$ outside. Then $\int|s|\,dx\le wd$, and \eqref{conv} gives
\begin{equation}
\frac{|\zeta|}{d}\le wG_{\max}=3^{-1/6}e^{-\pi/(6\sqrt3)}\,\frac wl .
\label{bound}
\end{equation}
The coefficient of $w/l$ is 0.615. The surface displacement, as a fraction of the trench depth, thus tends to zero at least in proportion to $w/l$. Trenches with $w\ll l$ are planarised.

\textbf{Wide trench.} Consider a point whose distance from the nearest end of a flat trench floor is $D$. Since $\int G\,dx=1$, the quantity $\zeta+d$ is the convolution of $G$ with $s+d$, which vanishes within the distance $D$ and nowhere exceeds $d$. From \eqref{green}, $|G(x)|\le(2a/3)e^{-a|x|/2}$ on both sides, so
\begin{equation}
|\zeta+d|\le 2d\int_D^\infty\frac{2a}{3}\,e^{-ax/2}\,dx=\frac{8d}{3}\,e^{-aD/2}.
\end{equation}
For $D\gg l$ the surface follows the floor. The length $l$ therefore sets the scale that separates planarised from replicated features.

\textbf{Periodic relief.} For $s=A_s\cos qx$, insert $\zeta=\mathrm{Re}\,(Ze^{iqx})$ into \eqref{forced}. Since $(iq)^3=-iq^3$,
\begin{equation}
Z=\frac{A_s}{1-i\beta},\qquad \beta=\frac{q^3}{a^3}=\frac{(ql)^3}{3},
\end{equation}
\begin{equation}
\zeta=A_0\cos(qx+\phi),\qquad A_0=\frac{A_s}{\sqrt{1+\beta^2}},\qquad \tan\phi=\beta .
\label{periodic}
\end{equation}
The surface amplitude is half the relief amplitude when $\beta=\sqrt3$, that is when $ql=\sqrt3$ and the wavelength is $2\pi l/\sqrt3$. Shorter wavelengths are flattened more, longer ones less.

\subsection*{(d) Levelling after the spin stops}

\textbf{Evolution equation.} Let the rotation stop abruptly at $t=0$, and let the liquid keep its viscosity. Then $f=0$, and \eqref{flux} leaves the capillary flux $Q=\gamma h^3\zeta'''/(3\mu)$. Volume conservation over the fixed substrate reads
\begin{equation}
\frac{\partial\zeta}{\partial t}=\frac{\partial h}{\partial t}=-\frac{\partial Q}{\partial x}.
\end{equation}
With $h=h_0+\zeta-s$, the first-order part of $h^3\zeta'''$ is $h_0^3\zeta'''$, because the factor $\zeta'''$ is already of first order. Hence
\begin{equation}
\frac{\partial\zeta}{\partial t}=-\frac{\gamma h_0^3}{3\mu}\,\frac{\partial^4\zeta}{\partial x^4}.
\label{level}
\end{equation}
The shallow topography has dropped out: the surface relaxes towards a plane, not towards a copy of the substrate.

\textbf{Levelling time.} The initial surface is \eqref{periodic}. Four derivatives of the cosine give the factor $q^4$, so
\begin{equation}
\zeta=A_0\,e^{-t/\tau}\cos(qx+\phi),\qquad
\tau=\frac{3\mu}{\gamma h_0^3q^4}.
\label{tau}
\end{equation}
The amplitude falls to a prescribed residue $\epsilon<A_0$ after
\begin{equation}
t_\epsilon=\tau\ln\frac{A_0}{\epsilon}.
\label{teps}
\end{equation}
Doubling the wavelength multiplies $\tau$ by 16, and halving the film thickness multiplies it by 8.

\textbf{Numerical illustration.} A model planarising liquid covers periodic metal-line relief on a wafer. Its assumed properties are a density of 1000 kg/m$^3$, a surface tension of 0.03 N/m and a viscosity of 0.1 Pa\,s. The given conditions are:
\begin{itemize}
\item film thickness $h_0$ = 1 $\mu$m at radius $r$ = 50 mm;
\item 50 revolutions per second, so $\omega$ = 314 rad/s;
\item relief wavelength $2\pi/q$ = 100 $\mu$m and amplitude $A_s$ = 50 nm;
\item required residue $\epsilon$ = 1 nm.
\end{itemize}

The small parameters are $h_0q$ = 0.0628 and $A_s/h_0$ = 0.0500, both below one tenth.

\emph{Step 1: state at spin stop.} Equation \eqref{length} gives $l$ = 18.3 $\mu$m. The half-amplitude wavelength $2\pi l/\sqrt3$ is 66.2 $\mu$m, shorter than the relief wavelength, so more than half of the relief amplitude appears on the surface. With $\beta$ = 0.503, equation \eqref{periodic} gives $A_0$ = 44.7 nm.

\emph{Step 2: relaxation.} Equation \eqref{tau} gives $\tau$ = 0.642 s, and \eqref{teps} gives
\begin{center}
$t_\epsilon$ = 2.44 s.
\end{center}
In this model the liquid must therefore stay mobile for 2.44 s after the spin stops for the surface amplitude to fall to 1 nm.